**Fluctuation-dissipation ratio of a free Brownian particle**

The program tests the result X = kT R/(dC/ds) = 1/2 for the position of a free overdamped particle. Here C(t,s) is the centred position correlation, R(t,s) is the response of the mean position at t to a unit force impulse at the earlier time s, and kT is the thermal energy. Correlations and pulse responses are computed from a lattice hopping process by matrix exponentials and compared with the continuum formulas. The program asserts the value one half for a fixed start, a spread start, a constant force with centred correlation, and switching between two valleys of unequal mobility. It also asserts the spring-trap formula, the value one for an equilibrium start, and the correction for inertia, the last from the covariance matrix of position and velocity. For electrons in silicon at 300 K, with a rough mobility of 1400 cm²/Vs, the output shows X = 0.50. The position then suggests an apparent temperature of 600 K, while the displacement gives 300 K. The remaining lines estimate effects left out of the model, using rough silicon parameters. The values of X with inertia assume a single velocity memory time, whereas scattering in silicon depends on energy, so those at gaps of a few memory times are only approximate for silicon.

## Numerical check

```python
# RESULT UNDER TEST
# For a free overdamped particle the fluctuation-dissipation ratio
#     X(t,s) = kT * R(t,s) / (dC(t,s)/ds),   t > s > 0,
# of the position equals 1/2, although nothing in the system is glassy.
# C: centred position correlation; R: response of the mean position at t to
# a unit force impulse at s; kT: thermal energy; D: diffusion coefficient;
# mobility = D/kT. In a spring trap (relaxation time tau, equilibrium
# variance v_eq, starting variance v0):
#     X = 1 / (1 + (1 - v0/v_eq) * exp(-2 s/tau)).
# Correlations and responses are computed from a lattice hopping process.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm, block_diag


def make_generator(x, D, kT, energy):
    """Return a function force -> master-equation matrix (columns sum to 0)."""
    a = x[1] - x[0]

    def generator(force):
        step_energy = np.diff(energy) - force * a
        up = D / a**2 * np.exp(-step_energy / (2 * kT))
        down = D / a**2 * np.exp(step_energy / (2 * kT))
        M = np.diag(up, -1) + np.diag(down, 1)
        return M - np.diag(M.sum(axis=0))
    return generator


def correlation(gen, x, p0, s, t, centred=True):
    M = gen(0.0)
    p = expm(M * s) @ p0
    later_mean = x @ expm(M * (t - s))      # mean of x(t) given the site at s
    c = np.sum(later_mean * x * p)
    return c - (later_mean @ p) * (x @ p) if centred else c


def slope_in_s(gen, x, p0, s, t, h, centred=True):
    return (correlation(gen, x, p0, s + h, t, centred)
            - correlation(gen, x, p0, s - h, t, centred)) / (2 * h)


def pulse_response(gen, x, p0, s, t, h, force):
    """Apply +force and -force during [s-h, s+h]; return shift per impulse."""
    M = gen(0.0)
    before = expm(M * (s - h)) @ p0
    read_out = x @ expm(M * (t - s - h))
    plus = read_out @ (expm(gen(force) * 2 * h) @ before)
    minus = read_out @ (expm(gen(-force) * 2 * h) @ before)
    return (plus - minus) / (2 * force * 2 * h)


def fd_ratio(gen, x, p0, s, t, kT=1.0, h=0.01, force=0.01, centred=True):
    return (kT * pulse_response(gen, x, p0, s, t, h, force)
            / slope_in_s(gen, x, p0, s, t, h, centred))


def start_at(x, places, weights):
    p = np.zeros(len(x))
    for place, weight in zip(places, weights):
        p[np.argmin(abs(x - place))] += weight
    return p


# ---------- free motion, reduced units D = kT = 1 ----------
x = np.linspace(-10, 10, 201)
point = start_at(x, [0.0], [1.0])
free = make_generator(x, 1.0, 1.0, 0 * x)
free_ratios = [fd_ratio(free, x, point, s, t)
               for s, t in [(0.1, 0.2), (0.3, 0.8), (0.5, 1.0)]]
assert np.allclose(free_ratios, 0.5, atol=1e-5)

two_points = start_at(x, [-1.0, 1.0], [0.3, 0.7])
X_broad = fd_ratio(free, x, two_points, 0.3, 0.8)
assert abs(X_broad - 0.5) < 1e-5

# constant unit force: centring matters
drifting = make_generator(x, 1.0, 1.0, -x)
X_drift = fd_ratio(drifting, x, point, 0.3, 0.8)
X_drift_raw = fd_ratio(drifting, x, point, 0.3, 0.8, centred=False)
assert abs(X_drift - 0.5) < 1e-5
# lattice drift differs from continuum drift at order (spacing)^2
assert abs(X_drift_raw - 1 / (2 + 0.8)) < 2e-3

# ---------- spring trap, tau = v_eq = 1 ----------
trap = make_generator(x, 1.0, 1.0, x**2 / 2)
trap_times = [0.1, 0.5, 1.0, 2.0]
trap_ratios = [fd_ratio(trap, x, point, s, s + 0.5) for s in trap_times]
trap_formula = [1 / (1 + np.exp(-2 * s)) for s in trap_times]
# tolerance covers the order (spacing)^2 = 0.01 error of the trap rates
assert np.allclose(trap_ratios, trap_formula, atol=5e-3)

equilibrium = np.exp(-x**2 / 2)
equilibrium /= equilibrium.sum()
X_equilibrium = fd_ratio(trap, x, equilibrium, 0.3, 0.8)
assert abs(X_equilibrium - 1) < 1e-5

wide = start_at(x, [-1.2, 1.2], [0.5, 0.5])
wide_variance = wide @ x**2
X_wide = fd_ratio(trap, x, wide, 0.3, 0.8)
X_wide_formula = 1 / (1 + (1 - wide_variance) * np.exp(-0.6))
assert abs(X_wide - X_wide_formula) < 1e-2 and X_wide > 1

# ---------- two valleys with different mobility along the axis ----------
mass_long, mass_trans = 0.98, 0.19          # rough silicon masses / m_e
xv = np.linspace(-10, 10, 101)
slow = make_generator(xv, mass_trans / mass_long, 1.0, 0 * xv)
fast = make_generator(xv, 1.0, 1.0, 0 * xv)
switching = np.kron(np.array([[-2.0, 1.0], [2.0, -1.0]]), np.eye(len(xv)))


def valleys(force):
    return block_diag(slow(force), fast(force)) + switching


valley_start = np.concatenate([start_at(xv, [0.0], [1.0]), 0 * xv])
X_valley = fd_ratio(valleys, np.concatenate([xv, xv]), valley_start, 0.3, 0.8)
assert abs(X_valley - 0.5) < 1e-5

# ---------- inertia: unit mass, kT and velocity memory time ----------
A = np.array([[0.0, 1.0], [0.0, -1.0]])
noise = np.diag([0.0, 2.0])
nodes, weights = np.polynomial.legendre.leggauss(40)


def inertial_correlation(s, t):
    covariance = expm(A * s) @ np.diag([0.0, 1.0]) @ expm(A.T * s)
    for node, weight in zip(nodes, weights):
        G = expm(A * s * (node + 1) / 2)
        covariance = covariance + weight * s / 2 * G @ noise @ G.T
    return (expm(A * (t - s)) @ covariance)[0, 0]


def inertial_formula(s, gap):
    return (1 - np.exp(-gap)) / (2 - np.exp(-s) - np.exp(-gap))


for s, t in [(0.5, 1.0), (3.0, 3.5), (15.0, 30.0)]:
    h = 1e-3
    slope = (inertial_correlation(s + h, t)
             - inertial_correlation(s - h, t)) / (2 * h)
    response = (expm(A * (t - s)) @ np.array([0.0, 1.0]))[0]
    assert abs(response / slope - inertial_formula(s, t - s)) < 1e-5

# ---------- degeneracy correction of D/(mobility*kT) ----------
z = mp.mpf("0.02")                          # fugacity
filling = -mp.polylog(1.5, -z)              # density / effective density
einstein = mp.polylog(1.5, -z) / mp.polylog(0.5, -z)
assert abs(einstein - 1 - filling / 2**1.5) < filling**2

# ---------- worked example: electrons in p-type silicon ----------
# internal units: micrometre, nanosecond, eV (force in eV/um = V/um)
T = 300.0
mobility_cm = 1400.0                        # cm2/Vs, rough
s, t = 1.0, 3.0                             # ns
field_cm, half_pulse = 10.0, 0.05           # V/cm, ns
kT = const.k * T / const.e
D_cm = mobility_cm * kT
D = D_cm * 1e8 / 1e9
mobility = mobility_cm * 1e8 / 1e9
force = field_cm / 1e4
xs = np.linspace(-40, 40, 201)
p0 = start_at(xs, [0.0], [1.0])
silicon = make_generator(xs, D, kT, 0 * xs)
C = correlation(silicon, xs, p0, s, t)
var_s = correlation(silicon, xs, p0, s, s)
var_t = correlation(silicon, xs, p0, t, t)
slope = slope_in_s(silicon, xs, p0, s, t, half_pulse)
R = pulse_response(silicon, xs, p0, s, t, half_pulse, force)
X = kT * R / slope
assert abs(C / (2 * D * s) - 1) < 1e-5
assert abs(slope / (2 * D) - 1) < 1e-5
assert abs(R / mobility - 1) < 1e-5
assert abs(X - 0.5) < 1e-5

# displacement between s and t, and response to a force kept on from s to t
p_s = expm(silicon(0.0) * s) @ p0
G = expm(silicon(0.0) * (t - s))
B = np.sum((xs[:, None] - xs[None, :])**2 * G * p_s[None, :])
chi = (xs @ expm(silicon(force) * (t - s)) @ p_s
       - xs @ expm(silicon(-force) * (t - s)) @ p_s) / (2 * force)
assert abs(B / (2 * kT * chi) - 1) < 1e-5
T_position = slope / R * const.e / const.k
T_displacement = B / (2 * chi) * const.e / const.k

# correlation coefficient depends on t/s only
coefficient = C / np.sqrt(var_s * var_t)
coefficient_half = (correlation(silicon, xs, p0, s / 2, t / 2)
                    / np.sqrt(correlation(silicon, xs, p0, s / 2, s / 2)
                              * correlation(silicon, xs, p0, t / 2, t / 2)))
coefficient_late = (correlation(silicon, xs, p0, 2.0, 4.0)
                    / np.sqrt(correlation(silicon, xs, p0, 2.0, 2.0)
                              * correlation(silicon, xs, p0, 4.0, 4.0)))
assert abs(coefficient - np.sqrt(s / t)) < 1e-5
assert abs(coefficient_half - coefficient) < 1e-5
assert abs(coefficient_late - np.sqrt(0.5)) < 1e-5

# sizes of neglected effects (silicon parameters are rough)
mass_cond, mass_dos = 0.26, 1.08            # units of the electron mass
holes, electrons = 1e15, 1e12               # cm^-3
hole_mobility, permittivity = 450.0, 11.7   # cm2/Vs, relative
lifetime_us, thickness_um = 10.0, 300.0
tau_m = mass_cond * const.m_e * mobility_cm * 1e-4 / const.e      # s
Nc = 2 * (2 * np.pi * mass_dos * const.m_e * const.k * T
          / const.h**2)**1.5 * 1e-6                            # cm^-3
screening = (permittivity * const.epsilon_0
             / (const.e * holes * 1e6 * hole_mobility * 1e-4))
thermal_speed = np.sqrt(const.k * T / (mass_cond * const.m_e)) * 100
drift_ratio = mobility_cm * field_cm / thermal_speed
s_reduced = s * 1e-9 / tau_m

print("REDUCED UNITS (D = kT = 1)")
print("X free, (s,t)=(0.1,0.2),(0.3,0.8),(0.5,1):",
      " ".join(f"{v:.6f}" for v in free_ratios))
print(f"X free, start spread over two points: {X_broad:.6f}")
print(f"X with unit constant force, centred C: {X_drift:.6f}")
print(f"X same, C not centred (s=0.3, t=0.8): {X_drift_raw:.4f}")
print(f"X two valleys, unequal mobility: {X_valley:.6f}")
for time, lattice, formula in zip(trap_times, trap_ratios, trap_formula):
    print(f"X trap, s/tau={time:.1f}: lattice {lattice:.4f}, "
          f"formula {formula:.4f}")
print(f"X trap, equilibrium start: {X_equilibrium:.6f}")
print(f"X trap, v0/v_eq={wide_variance:.2f}, s/tau=0.3: "
      f"lattice {X_wide:.3f}, formula {X_wide_formula:.3f}")
print("SILICON EXAMPLE")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"electron mobility (rough): {mobility_cm:.0f} cm2/Vs")
print(f"diffusion coefficient: {D_cm:.2f} cm2/s = {D:.3f} um2/ns")
print(f"waiting time s: {s:.1f} ns; observation time t: {t:.1f} ns")
print(f"rms spread at s: {np.sqrt(var_s):.3f} um; "
      f"at t: {np.sqrt(var_t):.3f} um")
print(f"C(t,s): {C:.3f} um2; slope dC/ds: {slope:.3f} um2/ns")
print(f"pulse: {field_cm:.0f} V/cm for {2*half_pulse:.1f} ns")
print(f"response R: {R:.2f} um2/(V ns)")
print(f"mean shift by pulse: {R*force*2*half_pulse*1000:.2f} nm")
print(f"kT*R: {kT*R:.3f} um2/ns; ratio X: {X:.6f}")
print(f"mean square displacement s to t: {B:.3f} um2")
print(f"steady-force response chi: {chi:.2f} um2/V")
print(f"apparent temperature from position: {T_position:.2f} K")
print(f"temperature from displacement: {T_displacement:.2f} K")
print(f"correlation coefficient (1,3) ns: {coefficient:.4f}")
print(f"correlation coefficient (0.5,1.5) ns: {coefficient_half:.4f}")
print(f"correlation coefficient (2,4) ns: {coefficient_late:.4f}")
print("NEGLECTED EFFECTS (rough silicon parameters)")
print(f"conductivity mass: {mass_cond:.2f} m_e; "
      f"density-of-states mass: {mass_dos:.2f} m_e")
print(f"valley masses: {mass_long:.2f} and {mass_trans:.2f} m_e")
print(f"velocity memory time: {tau_m*1e12:.3f} ps")
for gap in (1.0, 5.0):
    print(f"X with inertia, s=1 ns, gap={gap:.0f} memory times: "
          f"{inertial_formula(s_reduced, gap):.4f}")
print(f"X with inertia at s=1 ns, t=3 ns: "
      f"{inertial_formula(s_reduced, (t-s)*1e-9/tau_m):.6f}")
print(f"hole density: {holes:.0e} cm^-3; "
      f"injected electrons: {electrons:.0e} cm^-3")
print(f"injected/hole density: {electrons/holes:.1e}")
print(f"effective density of states: {Nc:.2e} cm^-3")
print(f"degeneracy correction to D/mobility: {electrons/Nc/2**1.5:.1e}")
print(f"hole mobility: {hole_mobility:.0f} cm2/Vs; "
      f"relative permittivity: {permittivity:.1f}")
print(f"hole screening time: {screening*1e12:.1f} ps")
print(f"thermal speed, one axis: {thermal_speed:.2e} cm/s")
print(f"drift/thermal speed in pulse: {drift_ratio:.1e}")
print(f"lifetime: {lifetime_us:.0f} us; fraction lost by t: "
      f"{1-np.exp(-t/(lifetime_us*1000)):.1e}")
print(f"thickness: {thickness_um:.0f} um; mid-plane to face: "
      f"{thickness_um/2/np.sqrt(var_t):.1f} rms spreads at t")
print("PASS")
```

It prints:

```
REDUCED UNITS (D = kT = 1)
X free, (s,t)=(0.1,0.2),(0.3,0.8),(0.5,1): 0.500000 0.500000 0.500000
X free, start spread over two points: 0.500000
X with unit constant force, centred C: 0.500000
X same, C not centred (s=0.3, t=0.8): 0.3572
X two valleys, unequal mobility: 0.500000
X trap, s/tau=0.1: lattice 0.5497, formula 0.5498
X trap, s/tau=0.5: lattice 0.7307, formula 0.7311
X trap, s/tau=1.0: lattice 0.8804, formula 0.8808
X trap, s/tau=2.0: lattice 0.9819, formula 0.9820
X trap, equilibrium start: 1.000000
X trap, v0/v_eq=1.44, s/tau=0.3: lattice 1.319, formula 1.318
SILICON EXAMPLE
temperature: 300 K; kT: 0.02585 eV
electron mobility (rough): 1400 cm2/Vs
diffusion coefficient: 36.19 cm2/s = 3.619 um2/ns
waiting time s: 1.0 ns; observation time t: 3.0 ns
rms spread at s: 2.690 um; at t: 4.660 um
C(t,s): 7.239 um2; slope dC/ds: 7.239 um2/ns
pulse: 10 V/cm for 0.1 ns
response R: 140.00 um2/(V ns)
mean shift by pulse: 14.00 nm
kT*R: 3.619 um2/ns; ratio X: 0.500005
mean square displacement s to t: 14.477 um2
steady-force response chi: 280.00 um2/V
apparent temperature from position: 599.99 K
temperature from displacement: 300.00 K
correlation coefficient (1,3) ns: 0.5774
correlation coefficient (0.5,1.5) ns: 0.5774
correlation coefficient (2,4) ns: 0.7071
NEGLECTED EFFECTS (rough silicon parameters)
conductivity mass: 0.26 m_e; density-of-states mass: 1.08 m_e
valley masses: 0.98 and 0.19 m_e
velocity memory time: 0.207 ps
X with inertia, s=1 ns, gap=1 memory times: 0.3873
X with inertia, s=1 ns, gap=5 memory times: 0.4983
X with inertia at s=1 ns, t=3 ns: 0.500000
hole density: 1e+15 cm^-3; injected electrons: 1e+12 cm^-3
injected/hole density: 1.0e-03
effective density of states: 2.82e+19 cm^-3
degeneracy correction to D/mobility: 1.3e-08
hole mobility: 450 cm2/Vs; relative permittivity: 11.7
hole screening time: 14.4 ps
thermal speed, one axis: 1.32e+07 cm/s
drift/thermal speed in pulse: 1.1e-03
lifetime: 10 us; fraction lost by t: 3.0e-04
thickness: 300 um; mid-plane to face: 32.2 rms spreads at t
PASS
```
